# Heavy–Light Hole Mixing at (001) Interfaces and In-Plane Optical Anisotropy, part 2

A zinc-blende quantum well along $z\parallel[001]$ has width $L$ and left and right interfaces at $z_{L,R}=\mp L/2$. We seek the polarization $\rho=(W_{110}-W_{1\bar10})/(W_{110}+W_{1\bar10})$ of its absorption $W$ along $[110]$ and $[1\bar10]$. Interface $i$ mixes heavy ($h$) and light ($l$) holes through $\{J_xJ_y\}=(J_xJ_y+J_yJ_x)/2$, $J=3/2$, with dimensionless strength $t_i$. To first order,

$$\rho\propto t_L+t_R .\tag{3}$$

In terms of the orbitals $X,Y$ and orbital angular momentum $\mathbf L$, the contact term is

$$3c_i\{L_xL_y\}\delta(z-z_i)=-\tfrac32c_i\left(|X\rangle\langle Y|+|Y\rangle\langle X|\right)\delta(z-z_i).\tag{9}$$

For $t_i>0$ it favours $[110]$ absorption in the lowest hole state.

Hole energy $E$ is counted downward from the well's valence edge; barriers have height $V_0$. With lattice constant $a_0$, free-electron mass $m_0$, $K=\hbar^2/2m_0$ and Luttinger parameters $\gamma_1,\gamma_2$, the inverse masses (units $1/m_0$) and couplings are

$$A_h=\gamma_1-2\gamma_2,\qquad A_l=\gamma_1+2\gamma_2 ,\tag{13}$$

$$U_i=\frac{\sqrt3}{2}c_i=\frac{\hbar^2t_i}{2m_0a_0}=\frac{Kt_i}{a_0}.\tag{15}$$

The real envelopes $F_h,f_l$ obey, with $H_\nu$ the uncoupled Hamiltonians ($\nu=h,l$),

$$(H_h-E)F_h+\sum_iU_i\delta(z-z_i)f_l=0,\qquad (H_l-E)f_l+\sum_iU_i\delta(z-z_i)F_h=0 .\tag{16}$$

For an electron envelope $F_e$, let $I_h=\int F_eF_h\,dz$, $g=\int F_ef_l\,dz$ and $r=g/I_h$. Then

$$\rho=-\frac{2r/\sqrt3}{1+r^2/3}=-\frac{2\sqrt3\,r}{3+r^2}.\tag{20}$$

Subscripts $w,b$ denote well and barrier; $k_\nu=\sqrt{E/(KA_{\nu w})}$ and $\kappa_\nu=\sqrt{(V_0-E)/(KA_{\nu b})}$. Define

$$D_\nu^e=K\left[A_{\nu b}\kappa_\nu-A_{\nu w}k_\nu\tan\frac{k_\nu L}{2}\right],\qquad D_\nu^o=K\left[A_{\nu b}\kappa_\nu+A_{\nu w}k_\nu\cot\frac{k_\nu L}{2}\right].\tag{23}$$

The even and odd parts of $F_h,f_l$ have values $h_e,h_o,l_e,l_o$ at $z=L/2$. With $U_\pm=(U_R\pm U_L)/2$, matching gives

$$\begin{aligned}
D_h^eh_e+U_+l_e+U_-l_o&=0, & D_h^oh_o+U_-l_e+U_+l_o&=0,\\
D_l^el_e+U_+h_e+U_-h_o&=0, & D_l^ol_o+U_-h_e+U_+h_o&=0,
\end{aligned}\tag{25}$$

Wells with no common atom and unlike interface bonds have independent $t_L,t_R$. Like bonds give a $D_{2d}$ well: $S_4$ (a quarter turn about $z$ with $z\to-z$) exchanges the interfaces, $t_R=-t_L$, and $\rho=0$ without a field. In a field $\mathcal F$ along $z$, this well has

$$\rho(-\mathcal F)=-\rho(\mathcal F).\tag{27}$$

### First order in the interface strength

For the lowest heavy level hh1, $h_e$ is of order zero, $l_e$ and $l_o$ are of first order, and $h_o$ is of second order by the second equation of (25). The third equation then gives $l_e=-U_+h_e/D_l^e$, evaluated at the uncoupled hh1 energy $E_h$.

Let $O_h$ and $O_l$ be the overlaps with the electron of even envelopes scaled to one at the interfaces. If the electron, scaled in the same way, has wave numbers $q$ and $\kappa_e$, the identity $2\cos a\cos b=\cos(a-b)+\cos(a+b)$ gives

$$O_\nu=\frac{\dfrac{\sin[(q-k_\nu)L/2]}{q-k_\nu}+\dfrac{\sin[(q+k_\nu)L/2]}{q+k_\nu}}{\cos(qL/2)\cos(k_\nu L/2)}+\frac{2}{\kappa_e+\kappa_\nu}.\tag{28}$$

The last term is the integral over both barriers. The electron's normalization cancels in $r$. With $r=l_eO_l/(h_eO_h)$ and $\rho\simeq-2r/\sqrt3$,

$$\rho^{(1)}=\frac{2}{\sqrt3}\,\frac{U_+O_l}{D_l^eO_h}.\tag{29}$$

This is (3) with its coefficient. Below the first light level $D_l^e>0$, so positive $U_+$ gives stronger absorption along $[110]$ when both overlaps are positive, as the orbital picture suggested. A test with mixing at one interface alone, $t_L=0.06$ and $t_R=0$, in the well treated below, agreed with (29) for the mean strength 0.03 within 0.3% of the predicted $\rho$.

A more transparent form comes from expanding $f_l$ in the uncoupled light levels and keeping only lh1, at energy $E_l$. With normalized envelopes, (16) gives its coefficient as $-V/(E_l-E_h)$, where

$$V=\sum_iU_iF_h(z_i)F_l(z_i)=2U_+F_h(L/2)F_l(L/2).\tag{30}$$

From here on $F_l$ is the real normalized envelope of lh1. With $I_l=\int F_eF_l\,dz$,

$$\rho\simeq\frac{2}{\sqrt3}\,\frac{V}{E_l-E_h}\,\frac{I_l}{I_h}.\tag{31}$$

The interface densities in (30) follow from normalizing the even envelope:

$$\frac1{F_\nu(L/2)^2}=\frac{L/2+\sin(k_\nu L)/(2k_\nu)}{\cos^2(k_\nu L/2)}+\frac1{\kappa_\nu}.\tag{32}$$

Equations (29) and (31) fail when the light level approaches the heavy one. System (25) must then be solved in full.

### Wide wells

As $L\to\infty$ with fixed barriers, the lowest envelopes approach $\sqrt{2/L}\cos(\pi z/L)$, with edge slope of magnitude $\sqrt{2/L}\,\pi/L$. Flux continuity fixes the small edge value:

$$F_\nu(L/2)=\lambda_\nu\sqrt{\frac2L}\,\frac{\pi}{L},\qquad\lambda_\nu=\frac{A_{\nu w}}{A_{\nu b}\kappa_{\nu0}},\qquad\kappa_{\nu0}=\sqrt{\frac{V_0}{KA_{\nu b}}} .\tag{33}$$

Hence $V\to4\pi^2U_+\lambda_h\lambda_l/L^3$. By (13), the splitting tends to $K(A_{lw}-A_{hw})\pi^2/L^2=4\gamma_2K\pi^2/L^2$, with $\gamma_2$ that of the well. Both overlaps in (31) tend to one, and the overlaps of higher light levels with the electron ground state vanish. Writing $U_+=K\bar t/a_0$ with $\bar t=(t_L+t_R)/2$, one finds to first order in the interface strengths

$$\rho\to\frac2{\sqrt3}\,\frac{U_+\lambda_h\lambda_l}{\gamma_2KL}=\frac{2\,\bar t\,\lambda_h\lambda_l}{\sqrt3\,\gamma_2a_0L}.\tag{34}$$

The anisotropy falls as $1/L$: the interface density falls as $1/L^3$, while the energy denominator falls only as $1/L^2$.

### A 17-monolayer well

The parameters are rough typical values for lattice-matched InGaAs/InP. The lattice constant is 0.587 nm, so 17 monolayers of thickness $a_0/2$ give $L=4.99$ nm. The Luttinger parameters $(\gamma_1,\gamma_2)$ are $(11.0,4.2)$ in the well and $(5.0,1.6)$ in the barrier. Electron masses are $0.042m_0$ and $0.080m_0$, and the valence and conduction offsets are 0.35 and 0.25 eV. The strengths $t_L=0.8$ and $t_R=0.4$ are chosen, not derived from the materials.

Equation (15) gives $U_L=51.92$ and $U_R=25.96$ meV nm, with mean $U_+=38.94$ meV nm. The uncoupled levels are hh1 at 24.87 meV and lh1 at 85.93 meV, a splitting of 61.06 meV. The interface densities are 0.03170 and 0.09837 nm$^{-1}$, so

$$V=2(38.94)\sqrt{0.03170\times0.09837}\ \text{meV}=4.35\ \text{meV}.\tag{35}$$

With overlaps $I_h=0.9294$ and $I_l=0.9915$, equation (31) gives

$$\rho\simeq1.1547\times\frac{4.35}{61.06}\times\frac{0.9915}{0.9294}=0.0878 .\tag{36}$$

Including all light states through (29) gives 8.82%. The full system (25) gives $r=-0.0782$ and $\rho=9.02\%$, about 2% above the first-order value relative to that value. Diagonalization of the complex four-component Hamiltonian with 200 finite elements across the well also gives 9.02%. The bare coupling is small beside the splitting, but interference between the heavy and light amplitudes makes the anisotropy linear in it. The light weight in the ground level is only 0.5%.

The next levels show both kinds of coupling:

| Level | Energy (meV) | Heavy weight | $W_{110}$ | $W_{1\bar10}$ |
|---|---|---|---|---|
| 1 | 24.46 | 0.995 | 0.941 | 0.786 |
| 2 | 83.99 | 0.050 | 0.263 | 0.364 |
| 3 | 98.88 | 0.961 | 0.011 | 0.013 |

Level 2 is mainly lh1, and its polarization is $(0.263-0.364)/(0.263+0.364)=-16\%$. The opposite sign is that of two-level mixing: the heavy admixture in lh1 has coefficient $+V/(E_l-E_h)$, whereas the light admixture in hh1 has the minus sign. Two levels give the sign but not the size: with this coefficient $r\simeq0.9915/(0.0712\times0.9294)=15$, and (20) gives $-23\%$. The admixture of the third heavy level cancels part of the hh1 amplitude. Most of the heavy weight 0.050 belongs to the odd second heavy level, which enters through $U_-$ and has no overlap with the electron. Level 3 is mainly the second heavy level. Its envelope is odd, so without mixing it would not absorb into the even electron state. The nonzero $U_-$ gives it an even light part and hence a weak strength.

For widths of 2.93, 4.99, 9.98 and 19.96 nm, with all other parameters fixed, $\rho$ is 15.1, 9.0, 4.5 and 2.2%. The product $\rho L$ stays near 0.44–0.45 nm. With $\lambda_h=0.639$ nm and $\lambda_l=2.235$ nm, the limit (34) is 0.402 nm. The first-order formula at $L=800$ nm, a mathematical check rather than a practical well, also gives 0.402 nm. The full system tends to a slightly larger value, about 0.418 nm. Repeated mixing at an interface replaces each $U_i$ by $U_i/[1-U_i^2/(D_hD_l)]$, with $D_\nu=KA_{\nu b}\kappa_{\nu0}$, and this factor does not depend on $L$.

For comparison, a $D_{2d}$ well with the same band parameters and $t_L=0.8$, $t_R=-0.8$ has $|\rho|$ below $10^{-5}\%$ at zero field. Fields of $+0.05$ and $-0.05$ MV/cm along $z$ give $-2.18$ and $+2.18\%$, in accord with (27). These values contain only the interface route. The bulk group $T_d$ also allows a term proportional to $\mathcal F\{J_xJ_y\}$, the linear electro-optic effect, which is left out here. The positive field changes the unlike-bond well from 9.02 to 8.55%.

### Effects left out, for the same well

**Split-off band.** This is the largest correction computed. The six-band calculation uses the orbital contact term (9), kinetic coefficients $\gamma_1-2\gamma_2$ for $X,Y$ and $\gamma_1+4\gamma_2$ for $Z$, and split-off gaps of 0.33 eV in the well and 0.11 eV in the barrier. It gives $\rho=13.6\%$, half as large again as the four-band 9.0%. The split-off states contain $X$ and $Y$, so the contact term couples heavy holes to them. The unequal kinetic coefficients also couple them to light holes. The separate shares of these two routes were not determined. A strength $t$ fitted to data in a four-band model therefore cannot be carried unchanged into a six-band model.

**Residual strain.** An in-plane strain of 0.1%, with deformation potential $|b|=1.8$ eV and an elastic factor of 2, moves the light edge relative to the heavy edge by $2(1.8)(2)(0.001)$ eV $=7.2$ meV. Compression raises the light-hole energy and lowers $\rho$ to 8.2%. Tension lowers that energy and raises $\rho$ to 10.1%.

**Electron nonparabolicity.** The electron level lies at 88 meV. Raising the well mass by the factor $1+88/750$, for a gap of 0.75 eV, changes $\rho$ only to 8.97%.

**In-plane momentum.** At momentum $\mathbf k$ in the plane, the $\gamma_2$ part of the bulk heavy–light coupling has magnitude $\sqrt3K\gamma_2|k_x^2-k_y^2|$. If coupling between different levels is neglected, the in-plane heavy-hole energy is $K(\gamma_1+\gamma_2)k^2$. Setting it equal to $k_BT=25.85$ meV at 300 K, with $\mathbf k$ along $[100]$, gives the coupling

$$\sqrt3\,\frac{4.2}{15.2}\,(25.85\ \text{meV})=12.4\ \text{meV},\tag{37}$$

nearly three times $V$. This is the momentum of a thermal hole taken alone. An optical transition is vertical, so its momentum is fixed by the sum of the electron and hole kinetic energies. For a transition $k_BT$ above the edge, 15.2 in (37) is replaced by $15.2+1/0.042=39.0$, and the coupling is 4.8 meV, comparable with $V$. Both estimates are rough, because coupling to odd light levels flattens the heavy-hole band and so raises the momentum reached at a given energy. The $\gamma_2$ part multiplies $J_x^2-J_y^2$. To first order it polarizes the absorption only along the cubic axes and does not contribute to $\rho$. The other part of the coupling, proportional to $\gamma_3k_xk_y\{J_xJ_y\}$ with $\gamma_3$ the third Luttinger parameter, does contribute. It changes sign when $\mathbf k$ turns by 90°, so its first-order contribution cancels over an isotropic distribution. Higher orders need not cancel. The result (20) with envelopes at zero in-plane momentum applies to the absorption edge, not to the whole thermal spectrum.

**Excitons and tunnelling.** An ideal two-dimensional exciton is bound by four effective Rydbergs. With the in-plane heavy-hole mass $m_0/(\gamma_1+\gamma_2)$, which neglects coupling between levels, the electron mass of the well and permittivity 13.9, the binding energy is 7.2 meV. Coupling to odd light levels makes the hole heavier and raises this estimate somewhat. It remains well below the 61 meV splitting, but the effect of the Coulomb interaction on $\rho$ was not computed. At 0.05 MV/cm the exponent for electron tunnelling through the triangular barrier, $\frac43\kappa_e(V_e-E_e)/(e\mathcal F)$ with $V_e$ the conduction offset and $E_e$ the electron level, is 25. This neglects the potential drop $e\mathcal FL/2$ between the well centre and the exit interface, which lowers the barrier there and reduces the exponent to about 22. The escape factor is still so small that the electron level can be treated as bound.

### Relation to real wells

InGaAs/InP is called a no-common-atom system although both materials contain indium: in the virtual-crystal description the average cations differ, and so do the anions. The masses, offsets and width above are ordinary for such wells, while the values of $t$ merely have a plausible order of magnitude. The calculated 9% is thus an illustration of the mechanism, not a prediction for a particular sample. Real interfaces break the assumption of flat planes with one bond type. Suppose that a fraction $p$ of the area has like bonds, with $t_R=-t_L$, and neglect the accompanying change of width. That area contributes nothing, and to first order $\rho$ is multiplied by $1-p$. For $p=0.25$ the first-order value falls from 8.8 to 6.6%. Intermixing and strained interface bonds can also change $t_L$ and $t_R$ themselves. To enhance the anisotropy under the conditions of this model, one needs unlike interface bonds with $t_L$ and $t_R$ of the same sign, a narrow well and, at a given width, a small heavy–light splitting. This rule concerns the lowest transition alone. The next level has the opposite polarization, and adding the strengths of levels 1 and 2 in the table gives only $(1.204-1.150)/(1.204+1.150)=2.3\%$. A small splitting therefore helps only while it exceeds the linewidth, and for wells of a few monolayers the contact term is no longer a controlled approximation. The full numerical output follows the text.

## Computed results

```
Group orders: bulk 24, single interface 4
Group orders of wells: common atom 8, unlike bonds 4, like bonds 8
Time-even invariants: C2v 3, D2d 2
Lattice constant 0.587 nm, 17 monolayers, width 4.989 nm
Luttinger g1, g2: well 11.0, 4.2; barrier 5.0, 1.6
Heavy mass/m0: well 0.3846, barrier 0.5556
Light mass/m0: well 0.0515, barrier 0.1220
Electron mass/m0: well 0.042, barrier 0.08
Offsets: valence 0.35 eV, conduction 0.25 eV
Mixing strengths: t_left 0.8, t_right 0.4
U_left 51.92, U_right 25.96, mean 38.94 meV nm
Uncoupled levels: hh1 24.87, lh1 85.93, e1 87.98 meV
lh1-hh1 splitting 61.06 meV
Interface densities: hh1 0.03170, lh1 0.09837 1/nm
hh1-lh1 coupling V 4.350 meV
Overlaps with e1: hh1 0.9294, lh1 0.9915
rho, one light level 8.775 %
rho, first order, all light states 8.817 %
rho, full matching condition 9.016 %
rho, finite elements 9.015 %
Overlap ratio r -0.07824
Coupled ground level: matching 24.454, finite elements 24.456 meV
Hole levels: energy (meV), heavy weight, strength [110], [1-10]
  level 1: 24.46, 0.9946, 0.9414, 0.7857
  level 2: 83.99, 0.0501, 0.2627, 0.3641
  level 3: 98.88, 0.9610, 0.0111, 0.0131
Width 2.93 nm: rho 15.074 %
Width 4.99 nm: rho 9.016 %
Width 9.98 nm: rho 4.490 %
Width 19.96 nm: rho 2.204 %
Lengths lambda: heavy 0.6394, light 2.2352 nm
Wide-well limit of rho*L 0.4016 nm; first-order value at 800 nm 0.4024 nm
D2d well (t = +/-0.8), zero field: |rho| below 1e-5 %: True
D2d well at +/-0.05 MV/cm: rho -2.182, 2.182 %
Unlike-bond well at 0.05 MV/cm: rho 8.547 %
Split-off gaps: well 0.33, barrier 0.11 eV
rho with split-off band 13.554 %
Strain 0.1 % shifts light edge by 7.20 meV (|b| 1.8 eV, elastic factor 2.0)
rho: compressive 8.176, tensile 10.054 %
rho, electron mass raised by e1/gap (gap 0.75 eV) 8.969 %
kT at 300 K 25.85 meV; hh-lh mixing by thermal in-plane momentum 12.37 meV
Exciton binding, 2D upper estimate 7.22 meV (permittivity 13.9)
Electron tunnelling exponent at 0.05 MV/cm: 25.2
```
